# Meta-GGA Kinetic-Energy-Density Terms in PAW Forces and Stress: a numerical check

```python
# Meta-GGA terms in PAW forces and stress, tested on a self-consistent model.
# Smooth energy: integral of e(N, |grad N|^2, tau), v_tau = de/dtau.
#   force from moving pseudo core t(|r-R|):  + integral v_tau grad t
#   strain derivative dE/d(eps_ab) from tau: - delta_ab integral v_tau tau_val
#       - integral v_tau sum_n f_n Re(d_a psi_n^* d_b psi_n)
#       + integral v_tau t'(d) d_a d_b / d,   d = r - R
# One-center v_tau terms act only through the atomic density matrix D_ij.
# Hartree atomic units. Stress = (dE/d eps) / volume, tensile positive.
# Reference side: central differences of re-converged total energies.
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, e as charge
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import spherical_jn
from pyscf.dft import libxc


def make_exchange():
    """MS0 exchange energy density and its three partial derivatives."""
    n, s, t = sp.symbols("n s t", positive=True)
    kf2 = float((3 * np.pi**2) ** (2 / 3))
    third = sp.Rational(1, 3)
    p = s / (4 * kf2 * n ** (8 * third))
    alpha = (t - s / (8 * n)) / (0.3 * kf2 * n ** (5 * third))
    kappa, c, mu = 0.29, 0.28771, 10 / 81
    f1 = 1 + kappa - kappa / (1 + mu * p / kappa)
    f0 = 1 + kappa - kappa / (1 + (mu * p + c) / kappa)
    switch = (1 - alpha**2) ** 3 / (1 + alpha**3 + alpha**6)
    unif = -0.75 * float((3 / np.pi) ** (1 / 3)) * n ** (4 * third)
    e = unif * (f1 + switch * (f0 - f1))
    out = [e, sp.diff(e, n), sp.diff(e, s), sp.diff(e, t)]
    return sp.lambdify((n, s, t), out, "numpy", cse=True)


exchange = make_exchange()

# ---------------- model parameters ----------------
CELL = np.diag([6.0, 6.4, 6.8])
ATOMS = np.array([[0.3, 0.2, 0.1], [2.3, 1.9, 1.3]])
DEPTH = np.array([3.0, 2.5])      # well depths
B_WELL = 0.7                      # well exponent
NC, B_NC = 0.4, 1.5               # pseudo core density amplitude, exponent
TC, B_TC = 0.6, 1.2               # pseudo core tau amplitude, exponent
RC = 1.4                          # augmentation radius
B_PHI, GAMMA = 0.5, 2.0           # partial-wave and projector exponents
BUMP_PHI, BUMP_N, BUMP_T = 0.5, 2.0, 6.0   # true minus pseudo inside RC

# ---------------- plane waves and grid ----------------
NG = 15
rng3 = np.arange(-3, 4)
MILLER = np.array(np.meshgrid(rng3, rng3, rng3, indexing="ij")).reshape(3, -1).T
MILLER = MILLER[(MILLER**2).sum(1) <= 9]
NPW = len(MILLER)
ax = np.arange(NG) / NG
FRAC = np.array(np.meshgrid(ax, ax, ax, indexing="ij")).reshape(3, -1).T
NPT = len(FRAC)
WAVES = np.exp(2j * np.pi * FRAC @ MILLER.T)
DIFF = (MILLER[:, None, :] - MILLER[None, :, :]) % NG
one = np.arange(-1, 2)
IMAGES = np.array(np.meshgrid(one, one, one, indexing="ij")).reshape(3, -1).T

# ---------------- one-center data ----------------
PROJ_S = ((GAMMA + B_PHI) / np.pi) ** 1.5
PROJ_P = 2 * (GAMMA + B_PHI) * PROJ_S


def sphere_data():
    x, wx = np.polynomial.legendre.leggauss(16)
    rad, wr = 0.5 * RC * (x + 1), 0.5 * RC * wx
    ct, wt = np.polynomial.legendre.leggauss(6)
    az = 2 * np.pi * (np.arange(12) + 0.5) / 12
    r, c, a = [q.ravel() for q in np.meshgrid(rad, ct, az, indexing="ij")]
    w = np.einsum("i,j,k->ijk", wr * rad**2, wt, np.full(12, 2 * np.pi / 12))
    sn = np.sqrt(1 - c**2)
    xyz = r * np.array([sn * np.cos(a), sn * np.sin(a), c])
    u = 1 - r**2 / RC**2
    gauss = np.exp(-B_PHI * r**2)
    bump_grad = -6 * u**2 * xyz / RC**2
    sets = []
    for on in (1, 0):             # 1: true partial waves, 0: pseudo
        g = gauss + on * BUMP_PHI * u**3
        dg = -2 * B_PHI * xyz * gauss + on * BUMP_PHI * bump_grad
        phi = np.array([g, *(xyz * g)])
        grad = np.array([dg] + [xyz[m] * dg + np.eye(3)[m][:, None] * g
                                for m in range(3)])
        core = NC * np.exp(-B_NC * r**2)
        dcore = -2 * B_NC * xyz * core + on * BUMP_N * bump_grad
        core = core + on * BUMP_N * u**3
        tcore = TC * np.exp(-B_TC * r**2) + on * BUMP_T * u
        sets.append((2 * on - 1, phi, grad, core, dcore, tcore))
    return w.ravel(), sets


W_SPH, SETS = sphere_data()
Q = sum(s * (p * W_SPH) @ p.T for s, p, *_ in SETS)
KIN = sum(0.5 * s * np.einsum("p,icp,jcp->ij", W_SPH, g, g)
          for s, _, g, *_ in SETS)


def one_center(dm):
    """Energy, derivative by D_ij, and the v_tau part of that derivative."""
    energy, h, htau = np.sum(KIN * dm), KIN.copy(), np.zeros((4, 4))
    for sign, phi, grad, core, dcore, tcore in SETS:
        dphi = dm @ phi
        dgrad = np.tensordot(dm, grad, 1)
        n = (dphi * phi).sum(0) + core
        g = 2 * (dphi[:, None, :] * grad).sum(0) + dcore
        tau = 0.5 * (dgrad * grad).sum((0, 1)) + tcore
        e, en, es, et = exchange(n, (g * g).sum(0), tau)
        energy += sign * np.sum(W_SPH * e)
        along = (grad * (2 * es * g * W_SPH)).sum(1)
        mixed = phi @ along.T
        h = h + sign * ((phi * (W_SPH * en)) @ phi.T + mixed + mixed.T)
        flat = grad.reshape(4, -1)
        weighted = (grad * (W_SPH * et)).reshape(4, -1)
        htau += 0.5 * sign * weighted @ flat.T
    return energy, h + htau, htau


def to_matrix(field):
    f = np.fft.fftn(field.reshape(NG, NG, NG)) / NPT
    return f[DIFF[..., 0], DIFF[..., 1], DIFF[..., 2]]


def solve(cell, atoms, start=None, tau_shift=None, tau_strain=None):
    """Self-consistent state. tau_shift moves only the tau core of atom 0;
    tau_strain deforms only the gradients inside the valence tau."""
    z = SimpleNamespace()
    z.volume = abs(np.linalg.det(cell))
    z.w = z.volume / NPT
    z.k = k = 2 * np.pi * MILLER @ np.linalg.inv(cell).T
    k2 = (k**2).sum(1)
    z.d = ((FRAC @ cell)[None, :, None, :] - atoms[:, None, None, :]
           - (IMAGES @ cell)[None, None, :, :])
    r2 = (z.d**2).sum(-1)
    z.well = -DEPTH[:, None, None] * np.exp(-B_WELL * r2)
    z.cn = NC * np.exp(-B_NC * r2)
    if tau_shift is not None:
        r2 = r2.copy()
        r2[0] = ((z.d[0] - tau_shift) ** 2).sum(-1)
    z.ct = TC * np.exp(-B_TC * r2)
    v_well, core_n = z.well.sum((0, 2)), z.cn.sum((0, 2))
    core_t = z.ct.sum((0, 2))
    core_g = -2 * B_NC * np.einsum("apl,aplx->xp", z.cn, z.d)
    deform = np.eye(3) if tau_strain is None else np.eye(3) - tau_strain
    kt = k @ deform
    ktkt = kt @ kt.T
    z.phase = np.exp(1j * atoms @ k.T)
    z.env = ((np.pi / GAMMA) ** 1.5 * np.exp(-k2 / (4 * GAMMA))
             / np.sqrt(z.volume))
    shape = np.array([PROJ_S * z.env + 0j,
                      *(PROJ_P * 1j * k.T / (2 * GAMMA) * z.env)])
    z.B = z.phase[:, None, :] * shape
    S = np.eye(NPW) + sum(b.conj().T @ Q @ b for b in z.B)
    if start is None:
        h0 = np.diag(0.5 * k2) + to_matrix(v_well)
        c = eigh(h0, S, subset_by_index=[0, 1])[1]
    else:
        low = np.linalg.cholesky(start.conj().T @ S @ start)
        c = start @ np.linalg.inv(low.conj().T)
    hams, errs = [], []
    converged = False
    for _ in range(100):
        cols = np.hstack([c] + [1j * k[:, [x]] * c for x in range(3)])
        vals = (WAVES @ cols / np.sqrt(z.volume)).reshape(NPT, 4, 2)
        psi, gpsi = vals[:, 0], vals[:, 1:].transpose(1, 0, 2)
        gt = np.tensordot(deform, gpsi, 1)
        z.n = 2 * (abs(psi) ** 2).sum(1)
        z.gn = 4 * (psi.conj() * gpsi).real.sum(2)
        z.tau = (abs(gt) ** 2).sum((0, 2))
        z.gpsi, z.gN = gpsi, z.gn + core_g
        z.e, z.en, z.es, z.et = exchange(
            z.n + core_n, (z.gN**2).sum(0), z.tau + core_t)
        z.energy = (np.sum(k2[:, None] * abs(c) ** 2)
                    + z.w * np.sum(v_well * z.n + z.e))
        H = np.diag(0.5 * k2) + to_matrix(v_well + z.en)
        H = H + 0.5 * ktkt * to_matrix(z.et)
        for x in range(3):
            step = k[None, :, x] - k[:, None, x]
            H = H + 1j * step * to_matrix(2 * z.es * z.gN[x])
        z.h, z.htau = [], []
        for b in z.B:
            bc = b @ c
            en1, h1, ht1 = one_center(2 * (bc.conj() @ bc.T).real)
            z.energy += en1
            z.h.append(h1)
            z.htau.append(ht1)
            H = H + b.conj().T @ h1 @ b
        H = 0.5 * (H + H.conj().T)
        half = (H @ c) @ (c.conj().T @ S)
        err = half - half.conj().T
        if abs(err).max() < 1e-8:
            converged = True
            break
        hams, errs = (hams + [H])[-8:], (errs + [err.ravel()])[-8:]
        E = np.array(errs)
        gram = (E.conj() @ E.T).real
        scale = 1 / np.sqrt(np.diag(gram))
        y = np.linalg.lstsq(gram * np.outer(scale, scale), scale,
                            rcond=1e-12)[0] * scale
        mix = sum(a * m for a, m in zip(y / y.sum(), hams))
        c = eigh(mix, S, subset_by_index=[0, 1])[1]
    assert converged, "self-consistency not reached"
    levels, vec = eigh(H, S, subset_by_index=[0, 2])
    z.levels, z.gap, z.c = levels[:2], levels[2] - levels[1], vec[:, :2]
    return z


def projector_change(dB, B, z, matrix, overlap=True):
    b, db = B @ z.c, dB @ z.c
    out = 4 * np.sum(db.conj() * (matrix @ b)).real
    if overlap:
        out -= 4 * np.sum(db.conj() * (Q @ (b * z.levels))).real
    return out


def force_parts(z):
    d, cn, ct = z.d[0], z.cn[0], z.ct[0]
    flux = 2 * z.es * z.gN
    nd = np.einsum("xp,plx->pl", flux, d)
    well = np.einsum("pl,plx->x", -2 * B_WELL * z.n[:, None] * z.well[0], d)
    dens = np.einsum("pl,plx->x", (4 * B_NC**2 * nd
                     - 2 * B_NC * z.en[:, None]) * cn, d)
    dens -= 2 * B_NC * flux @ cn.sum(1)
    tau = np.einsum("pl,plx->x", -2 * B_TC * z.et[:, None] * ct, d)
    proj, proj_tau = np.zeros(3), np.zeros(3)
    for x in range(3):
        dB = 1j * z.k[:, x] * z.B[0]
        proj[x] = -projector_change(dB, z.B[0], z, z.h[0])
        proj_tau[x] = -projector_change(dB, z.B[0], z, z.htau[0], False)
    return z.w * well, z.w * dens, z.w * tau, proj, proj_tau


def strain_parts(z):
    I3 = np.eye(3)
    flux = 2 * z.es * z.gN
    kin = -2 * np.einsum("gn,gx,gy->xy", abs(z.c) ** 2, z.k, z.k)

    def dd(coef):
        return sum(np.einsum("plx,ply->xy", coef[a][..., None] * z.d[a],
                             z.d[a]) for a in range(2))
    well = z.w * dd(-2 * B_WELL * z.n[None, :, None] * z.well)
    iso = z.w * np.sum(z.e - z.en * z.n - (flux * z.gn).sum(0))
    grad = -z.w * flux @ z.gn.T
    nd = np.einsum("xp,aplx->apl", flux, z.d)
    dens = dd((4 * B_NC**2 * nd - 2 * B_NC * z.en[None, :, None]) * z.cn)
    dens -= 2 * B_NC * flux @ np.einsum("apl,aplx->px", z.cn, z.d)
    rest = kin + well + iso * I3 + grad + z.w * dens
    tau_iso = -z.w * np.sum(z.et * z.tau) * I3
    tensor = 2 * np.einsum("xpn,ypn->xyp", z.gpsi.conj(), z.gpsi).real
    tau_orb = -z.w * tensor @ z.et
    tau_core = z.w * dd(-2 * B_TC * z.et[None, :, None] * z.ct)
    proj, proj_tau = np.zeros((3, 3)), np.zeros((3, 3))
    for x in range(3):
        for y in range(3):
            for a in range(2):
                dB = (z.k[:, x] * z.k[:, y] / (2 * GAMMA)
                      - 0.5 * I3[x, y]) * z.B[a]
                dB[1 + x] -= (z.k[:, y] * z.phase[a] * PROJ_P * 1j
                              / (2 * GAMMA) * z.env)
                proj[x, y] += projector_change(dB, z.B[a], z, z.h[a])
                proj_tau[x, y] += projector_change(dB, z.B[a], z,
                                                   z.htau[a], False)
    parts = [rest, tau_iso, tau_orb, tau_core, proj, proj_tau]
    return [0.5 * (p + p.T) for p in parts]


# ---------------- test: functional against libxc ----------------
rand = np.random.default_rng(1)
n_t = rand.uniform(0.05, 1.0, 50)
g_t = rand.uniform(-0.3, 0.3, (3, 50))
s_t = (g_t**2).sum(0)
t_t = s_t / (8 * n_t) + rand.uniform(0.2, 2.0, 50) * 2.87 * n_t ** (5 / 3)
lib = libxc.eval_xc("MGGA_X_MS0,", np.array([n_t, *g_t, 0 * n_t, t_t]),
                    spin=0, deriv=1)
own = exchange(n_t, s_t, t_t)
assert np.allclose(lib[0] * n_t, own[0], rtol=1e-6, atol=1e-9)
assert np.allclose(lib[1][3], own[3], rtol=1e-5, atol=1e-8)

# ---------------- test: projector duality and transforms ----------------
for l, norm in ((0, PROJ_S), (1, PROJ_P)):
    dual = quad(lambda r: 4 * np.pi / (2 * l + 1) * r ** (2 + 2 * l) * norm
                * np.exp(-(GAMMA + B_PHI) * r * r), 0, 10)[0]
    assert abs(dual - 1) < 1e-8
    kk = 1.3
    radial = quad(lambda r: 4 * np.pi * r ** (2 + l) * norm
                  * np.exp(-GAMMA * r * r) * spherical_jn(l, kk * r), 0, 10)[0]
    closed = (norm * (np.pi / GAMMA) ** 1.5 * np.exp(-kk**2 / (4 * GAMMA))
              * (kk / (2 * GAMMA)) ** l)
    assert abs(radial - closed) < 1e-8

# ---------------- reference state and analytic derivatives ----------------
ref = solve(CELL, ATOMS)
assert ref.gap > 0.02
f_well, f_dens, f_tau, f_proj, f_proj_tau = force_parts(ref)
force = f_well + f_dens + f_tau + f_proj
s_rest, s_iso, s_orb, s_core, s_proj, s_proj_tau = strain_parts(ref)
strain = s_rest + s_iso + s_orb + s_core + s_proj

# ---------------- test: scaling trace without core ----------------
sig = (ref.gn**2).sum(0)
ev, env_n, env_s, env_t = exchange(ref.n, sig, ref.tau)
ex_val = ref.w * ev.sum()
trace_val = ref.w * np.sum(3 * ev - 3 * ref.n * env_n - 8 * sig * env_s
                           - 5 * ref.tau * env_t)
assert abs(trace_val + ex_val) < 1e-8

# ---------------- tests: finite differences of total energies ----------------
STEP = 1e-4
TOL = 5e-6      # allowed deviation from the central difference, atomic units


def slope(make):
    return (make(STEP).energy - make(-STEP).energy) / (2 * STEP)


def sym_strain(x, y, h):
    eps = np.zeros((3, 3))
    eps[x, y] += h / 2
    eps[y, x] += h / 2
    return eps


def moved(x, h):
    pos = ATOMS.copy()
    pos[0, x] += h
    return solve(CELL, pos, ref.c)


def strained(x, y, h):
    m = np.eye(3) + sym_strain(x, y, h)
    return solve(CELL @ m, ATOMS @ m, ref.c)


fd_force = np.array([-slope(lambda h: moved(x, h)) for x in range(3)])
PAIRS = [(0, 0), (2, 2), (0, 1)]
fd_strain = np.array([slope(lambda h: strained(x, y, h)) for x, y in PAIRS])
an_strain = np.array([strain[p] for p in PAIRS])
fd_tau = -slope(lambda h: solve(CELL, ATOMS, ref.c,
                                tau_shift=np.array([h, 0, 0])))
ISO = [(0, 0), (0, 1)]
fd_orb = np.array([slope(lambda h: solve(CELL, ATOMS, ref.c,
                   tau_strain=sym_strain(x, y, h))) for x, y in ISO])
an_orb = np.array([s_orb[p] for p in ISO])
err_force = abs(fd_force - force).max()
err_strain = abs(fd_strain - an_strain).max()

# ---------------- output ----------------
HA = physical_constants["Hartree energy"][0]
BOHR = physical_constants["Bohr radius"][0]
to_ev = HA / charge / (BOHR * 1e10)
to_gpa = HA / BOHR**3 / 1e9


def vec(v):
    return " ".join(f"{q:.6f}" for q in v)


def six(m):
    return vec([m[0, 0], m[1, 1], m[2, 2], m[1, 2], m[0, 2], m[0, 1]])


print("cell edges (bohr):", vec(np.diag(CELL)))
print("atom 1 (bohr):", vec(ATOMS[0]))
print("atom 2 (bohr):", vec(ATOMS[1]))
print("well depths (hartree):", vec(DEPTH))
print("well exponent (bohr^-2):", B_WELL)
print("pseudo core density amplitude (bohr^-3):", NC)
print("pseudo core density exponent (bohr^-2):", B_NC)
print("pseudo core tau amplitude (hartree/bohr^3):", TC)
print("pseudo core tau exponent (bohr^-2):", B_TC)
print("augmentation radius (bohr):", RC)
print("partial-wave, projector exponents (bohr^-2):", B_PHI, GAMMA)
print("bump amplitudes phi, n, tau (model a.u.):", BUMP_PHI, BUMP_N, BUMP_T)
print("plane waves, grid points (count):", NPW, NPT)
print(f"volume (bohr^3): {ref.volume:.4f}")
print(f"total model energy (hartree): {ref.energy:.8f}")
print("occupied levels (hartree):", vec(ref.levels))
print(f"gap (hartree): {ref.gap:.6f}")
print("v_tau min, max on grid (dimensionless):",
      vec([ref.et.min(), ref.et.max()]))
print("FORCE ON ATOM 1, x y z (hartree/bohr)")
print("local well:", vec(f_well))
print("moving core density:", vec(f_dens))
print("moving core tau:", vec(f_tau))
print("projectors, all terms:", vec(f_proj))
print("  of which one-center v_tau:", vec(f_proj_tau))
print("total, formula:", vec(force))
print("total, finite difference:", vec(fd_force))
print(f"largest deviation: {err_force:.1e}")
print(f"core tau alone, finite difference x: {fd_tau:.6f}")
print("total force (eV/angstrom):", vec(force * to_ev))
print("STRAIN DERIVATIVE, xx yy zz yz xz xy (hartree)")
print("tau dilution:", six(s_iso))
print("v_tau gradient products:", six(s_orb))
print("core tau:", six(s_core))
print("projectors, all terms:", six(s_proj))
print("  of which one-center v_tau:", six(s_proj_tau))
print("all other terms:", six(s_rest))
print("total, formula:", six(strain))
print("total, finite difference xx zz xy:", vec(fd_strain))
print(f"largest deviation: {err_strain:.1e}")
print("gradient products alone, fin. diff. xx xy:", vec(fd_orb))
print("stress xx yy zz yz xz xy (GPa):", six(strain / ref.volume * to_gpa))
print(f"valence-only exchange energy (hartree): {ex_val:.6f}")
print(f"valence-only strain trace (hartree): {trace_val:.6f}")
print("finite-difference step (bohr or strain):", STEP)

assert err_force < TOL
assert err_strain < TOL
assert abs(fd_tau - f_tau[0]) < TOL
assert abs(fd_orb - an_orb).max() < TOL
# each new term is large enough for its omission to be detected
for part in (f_tau, f_proj_tau, s_iso, s_orb, s_core, s_proj_tau):
    assert abs(part).max() > 10 * TOL
print("all good")
```

Output:

```
cell edges (bohr): 6.000000 6.400000 6.800000
atom 1 (bohr): 0.300000 0.200000 0.100000
atom 2 (bohr): 2.300000 1.900000 1.300000
well depths (hartree): 3.000000 2.500000
well exponent (bohr^-2): 0.7
pseudo core density amplitude (bohr^-3): 0.4
pseudo core density exponent (bohr^-2): 1.5
pseudo core tau amplitude (hartree/bohr^3): 0.6
pseudo core tau exponent (bohr^-2): 1.2
augmentation radius (bohr): 1.4
partial-wave, projector exponents (bohr^-2): 0.5 2.0
bump amplitudes phi, n, tau (model a.u.): 0.5 2.0 6.0
plane waves, grid points (count): 123 3375
volume (bohr^3): 261.1200
total model energy (hartree): -10.21385424
occupied levels (hartree): -1.062581 -0.815854
gap (hartree): 0.753454
v_tau min, max on grid (dimensionless): 0.000000 0.090716
FORCE ON ATOM 1, x y z (hartree/bohr)
local well: 0.157330 0.130881 0.089427
moving core density: -0.001123 -0.003758 -0.003757
moving core tau: 0.012796 0.013002 0.009755
projectors, all terms: -0.019071 -0.015930 -0.011056
  of which one-center v_tau: 0.001812 0.001568 0.001130
total, formula: 0.149932 0.124194 0.084369
total, finite difference: 0.149932 0.124194 0.084369
largest deviation: 8.2e-10
core tau alone, finite difference x: 0.012796
total force (eV/angstrom): 7.709834 6.386323 4.338434
STRAIN DERIVATIVE, xx yy zz yz xz xy (hartree)
tau dilution: -0.107318 -0.107318 -0.107318 -0.000000 -0.000000 -0.000000
v_tau gradient products: -0.071720 -0.071388 -0.071529 0.001256 0.001498 0.002033
core tau: -0.237857 -0.247291 -0.258338 0.004680 0.004035 0.005782
projectors, all terms: -0.387487 -0.390691 -0.393067 -0.009070 -0.011226 -0.016451
  of which one-center v_tau: 0.039454 0.039561 0.039349 0.001341 0.001686 0.002409
all other terms: 1.263830 1.229587 1.195146 0.146224 0.184016 0.265301
total, formula: 0.459448 0.412900 0.364894 0.143089 0.178323 0.256665
total, finite difference xx zz xy: 0.459448 0.364894 0.256665
largest deviation: 1.1e-08
gradient products alone, fin. diff. xx xy: -0.071720 0.002033
stress xx yy zz yz xz xy (GPa): 51.767096 46.522397 41.113487 16.122170 20.092102 28.919043
valence-only exchange energy (hartree): -1.149934
valence-only strain trace (hartree): 1.149934
finite-difference step (bohr or strain): 0.0001
all good
```
